# Estimating the Electric Field That Ionizes a GaN Exciton

## Problem

An exciton in GaN has a binding energy $E_b=29$ meV and a Bohr radius $a=2.8$ nm, both rough typical values. Treat it as a hydrogen-like pair: one isotropic parabolic conduction band and one such valence band, a static dielectric constant $\varepsilon$, and a uniform static field $F$.

(a) Are the two numbers compatible with each other, and what reduced mass and dielectric constant do they imply?

(b) Estimate the ionizing field by equating the binding energy with the work of the field over one radius.

(c) Decide what happens to the exciton at that field, and whether it survives at lower fields.

(d) Judge how far the answer can be trusted in a real GaN device.

## Solution

### (a) What the two numbers imply

Let $\mathbf r$ be the electron position relative to the hole, $\mu$ the reduced mass, and $C=e^2/(4\pi\varepsilon_0\varepsilon)$. Without a field,

$$-\frac{\hbar^2}{2\mu}\nabla^2\psi-\frac{C}{r}\psi=-E_b\psi .$$

For $\psi=e^{-r/a}$ the Laplacian is $\psi''+2\psi'/r=\left(1/a^2-2/(ar)\right)\psi$. The terms in $1/r$ and the constant terms must balance separately:

$$\frac{\hbar^2}{\mu a}=C,\qquad E_b=\frac{\hbar^2}{2\mu a^2}=\frac{C}{2a}.$$

Two numbers therefore fix two material parameters, $\mu=\hbar^2/(2E_ba^2)$ and $\varepsilon=e^2/(8\pi\varepsilon_0E_ba)$. The given values yield $\mu=0.168$ electron masses and $\varepsilon=8.87$. Any pair of inputs fixes some $\mu$ and $\varepsilon$, so the test is whether these values are plausible. Both are roughly right for GaN, although 8.87 lies at the low end of quoted static values; with $\varepsilon=9.5$ and the same $\mu$ the binding would be 25 meV. The inputs are therefore compatible with one hydrogenic state at this rough level.

### (b) The work balance

A field $F$ does work $eFa$ when it moves the electron by $a$ relative to the hole. Setting this equal to $E_b$ defines

$$F_I=\frac{E_b}{ea}=\frac{0.029\ \text{V}}{2.8\times10^{-7}\ \text{cm}}=1.04\times10^5\ \text{V/cm}=0.104\ \text{MV/cm}.$$

The choice of distance is a convention. The mean separation is

$$\langle r\rangle=\frac{\int_0^\infty r^3e^{-2r/a}dr}{\int_0^\infty r^2e^{-2r/a}dr}=\frac{3!\,(a/2)^4}{2!\,(a/2)^3}=\frac{3a}{2}=4.2\ \text{nm},$$

and using it gives 0.069 MV/cm. The Coulomb field that binds the pair is $C/(ea^2)=2E_b/(ea)=2F_I$ at $r=a$, or 0.207 MV/cm. All three numbers describe one scale, that of the internal field.

The balance compares two energies. It contains no rate, so it cannot say how long the pair lasts.

### (c) What the field does to the pair

**Scaled equation.** Measure length in $a$, energy in $E_b$ and field in $F_I$, with $f=F/F_I$. Since $\hbar^2/(2\mu a^2)=E_b$ and $C/a=2E_b$, the Hamiltonian with the field along $z$ is

$$H=-\nabla^2-\frac2r+fz .$$

The potential falls without limit towards $z=-\infty$. The electron and hole can therefore separate by tunnelling at any nonzero $f$, and the bound level becomes a resonance

$$E=E_r-\frac{i\Gamma}{2}.$$

While the resonance is narrow, its probability decays closely as $|e^{-iEt/\hbar}|^2=e^{-\Gamma t/\hbar}$ (with $E$ and $\Gamma$ in ordinary units), so the lifetime is $\hbar/\Gamma$. When $\Gamma$ is comparable with $E_b$, the decay also depends on how the pair was prepared, and $\hbar/\Gamma$ is only a time scale.

**The classical mark.** On the downhill axis put $s=-z$. The potential $-2/s-fs$ has its top where $2/s^2=f$, at $s=\sqrt{2/f}$, with height $-2\sqrt{2f}$. This top reaches the unshifted level $-1$ when

$$f=\tfrac18,\qquad s=4,$$

that is, at 0.013 MV/cm and a separation of 11.2 nm. This mark leaves out the transverse motion and the shift of the level, so it is a guide and not a threshold.

**Tunnelling at low field.** Far from the hole, neglect the Coulomb term. A level at depth $W$ then faces a triangular barrier with decay constant $\sqrt{W-fs}$. The probability carries twice the amplitude's exponent:

$$2\int_0^{W/f}\sqrt{W-fs}\,ds=\frac{4W^{3/2}}{3f}.$$

For the exciton $W=1$, and the leading factor in $\Gamma$ is $e^{-4/(3f)}$. It is small at low field but not zero.

**Shift of the level.** To first order the wavefunction is $\psi_0+\psi_1$, with $\psi_0=e^{-r}$ and

$$(H_0+1)\psi_1=-fz\,\psi_0,\qquad H_0=-\nabla^2-\frac2r,$$

because $\langle z\rangle=0$ removes the first-order energy. Try $\psi_1=fz\,g(r)$ with $g=(A+Br)e^{-r}$. Using $\nabla^2(zg)=z(g''+4g'/r)$,

$$(H_0+1)\psi_1=fz\,e^{-r}\left[4B+\frac{2A-4B}{r}\right].$$

The bracket must equal $-1$, so $B=-\tfrac14$ and $A=-\tfrac12$. The normalized density gives $\langle r^2\rangle=3$ and $\langle r^3\rangle=\tfrac{15}{2}$, and $z^2$ averages to $r^2/3$ over angles. The second-order energy is then

$$-f^2\left\langle z^2\left(\frac12+\frac r4\right)\right\rangle=-\frac{f^2}{3}\left(\frac32+\frac{15}{8}\right)=-\frac98f^2 .$$

The level moves down. At $f=0.02$ the resonance calculation described next gives a coefficient of $-1.128$, against $-1.125$ here.

**Separation of the full problem.** At $f$ near 1 neither low-field result is reliable, so the resonance must be computed. Use $\xi=r+z$ and $\eta=r-z$ for states symmetric about the field axis. Then

$$|\nabla\xi|^2=\frac{2\xi}{r},\quad |\nabla\eta|^2=\frac{2\eta}{r},\quad \nabla\xi\cdot\nabla\eta=0,\quad \nabla^2\xi=\nabla^2\eta=\frac2r,$$

which gives

$$\nabla^2\psi=\frac2r\left[\partial_\xi(\xi\,\partial_\xi\psi)+\partial_\eta(\eta\,\partial_\eta\psi)\right].$$

Multiply $(H-E)\psi=0$ by $r/2$, with $r=(\xi+\eta)/2$ and $rz=(\xi^2-\eta^2)/4$. The product $\psi=u(\xi)w(\eta)$ separates into

$$-(\xi u')'+\left(\frac{f\xi^2}{8}-\frac{E\xi}{4}\right)u=Z_1u,$$

$$-(\eta w')'-\left(\frac{f\eta^2}{8}+\frac{E\eta}{4}\right)w=Z_2w,\qquad Z_1+Z_2=1 .$$

At $f=0$ and $E=-1$, both factors are $e^{-\xi/2}$ and $e^{-\eta/2}$, with $Z_1=Z_2=\tfrac12$.

The first equation is confining. The second contains the escape. With $w=v/\sqrt\eta$ the first derivatives cancel:

$$v''+\left(\frac{f\eta}{8}+\frac E4+\frac{Z_2}{\eta}+\frac{1}{4\eta^2}\right)v=0 .$$

**The factor before the exponential.** This equation also shows how the Coulomb term changes the low-field rate. With $E=-1$ and $Z_2=\tfrac12$, expand the decay constant under the barrier to first order in $1/\eta$:

$$\kappa\simeq\frac12\sqrt{1-\frac{f\eta}{2}}-\frac{1}{2\eta\sqrt{1-f\eta/2}} .$$

Twice the integral of the first term from 0 to $2/f$ is again $4/(3f)$. For the second, start at a fixed $\eta_1$, large enough for this expansion but far below $2/f$, and substitute $y=\sqrt{1-f\eta/2}$:

$$\int_{\eta_1}^{2/f}\frac{d\eta}{\eta\sqrt{1-f\eta/2}}=\int_0^{y_1}\frac{2\,dy}{1-y^2}=\ln\frac{1+y_1}{1-y_1}\simeq\ln\frac{8}{f\eta_1}.$$

The logarithm reduces the barrier exponent and multiplies the rate by a factor proportional to $1/f$. The region below $\eta_1$ contributes only a factor that tends to a constant at low field. Hence, at low field,

$$\Gamma\propto\frac1f\,e^{-4/(3f)} .$$

The Stark shift changes the exponent by an amount of order $f$, which vanishes in this limit. The slope of $\ln(f\Gamma)$ against $1/f$, computed between $f=0.07$ and $0.08$, is $-1.302$; the limiting value is $-4/3$.

**Selecting the outgoing wave.** At large $\eta$ the outgoing solution behaves mainly as $\exp(ic\eta^{3/2})$, with $c=\tfrac23\sqrt{f/8}$. On the ray $\eta=xe^{i\theta}$ its magnitude contains

$$\exp\left[-c\,x^{3/2}\sin(3\theta/2)\right],$$

which decays for $0<\theta<2\pi/3$, while the incoming wave grows. Requiring a square-integrable function on this ray therefore selects pure escape and makes $E$ complex.

The functions $\varphi_n=e^{-x/2}L_n(x)$, with $L_n$ the Laguerre polynomials, are orthonormal on $0<x<\infty$. From $xL_n''+(1-x)L_n'+nL_n=0$ it follows that

$$-(x\varphi_n')'=\left(n+\frac12-\frac x4\right)\varphi_n .$$

Let $N$ be the diagonal matrix of the indices $n$ and $X$ the matrix of $x$. Its entries follow from $xL_n=(2n+1)L_n-(n+1)L_{n+1}-nL_{n-1}$. The rotated equation has the matrix

$$e^{-i\theta}\left(N+\frac12-\frac X4\right)-\frac{e^{i\theta}EX}{4}-\frac{f e^{2i\theta}X^2}{8},$$

whose eigenvalue is $Z_2$. The equation for $Z_1$ uses $\theta=0$ and the opposite sign of $f$. Fifty functions in each coordinate and a root search for $Z_1(E)+Z_2(E)=1$ give the resonance; here $\theta=0.8$.

Two other calculations support these energies. An unseparated diagonalization in spherical functions agrees within $1.4\times10^{-7}E_b$ at $f=0.2$ and $f=1$. A calculation at real energies, without rotation, obtains the line shape from the amplitude of the wave at large $\eta$. At $f=0.12$ and $0.16$ its width agrees with $\Gamma$ to better than 1%.

**Results.** The cases below refer to the same pair, with $\mu$ and $\varepsilon$ held fixed.

| Case | $F/F_I$ | $F$ (MV/cm) | Width (meV) | Lifetime |
|---|---:|---:|---:|---:|
| Chosen lifetime 1 ns | 0.086 | 0.0089 | 0.00066 | 1 ns |
| Saddle meets level | 0.125 | 0.013 | 0.043 | 15 ps |
| Chosen lifetime 1 ps | 0.19 | 0.020 | 0.66 | 1 ps |
| Width equals $E_b$ | 0.92 | 0.095 | 29 | 23 fs |
| Work estimate | 1 | 0.104 | 32 | 20 fs |

The work estimate does not mark the onset of ionization. If the pair would otherwise live for 1 ns, field ionization competes with that loss already near 0.009 MV/cm, about twelve times below $F_I$. If another process removes it in 1 ps, the competing field is 0.020 MV/cm, about five times below $F_I$. A question about ionization therefore needs a time as well as an energy.

The saddle field lies between these two cases. The lifetime there is still 15 ps, far longer than $\hbar/E_b=23$ fs, so the coincidence of level and saddle does not release the pair at once.

At $F_I$ the resonance energy is $-36$ meV and the width is 32 meV, or $1.12E_b$. The line is broader than the energy that separated it from the continuum at zero field. The time $\hbar/\Gamma$ is also comparable with $\hbar/E_b$, the natural time of the internal motion. In this model, 0.1 MV/cm is thus the field scale at which the exciton level becomes as broad as its binding energy. This does not mean that every trace of it vanishes: a broad, asymmetric maximum remains in the absorption. At such widths the resonance energy and $\Gamma$ are not the position and width of that maximum, which at $F_I$ lies near $-E_b$ rather than at $-36$ meV. The width equals $E_b$ at 0.095 MV/cm, within about 10% of the work estimate. That closeness belongs to the choice of one Bohr radius as the distance; the mean radius would have given a field one third lower.

### (d) The estimate in a real device

The inputs lie in the usual range for GaN, but they are rough. At fixed $\varepsilon$, $a=C/(2E_b)$, and so

$$F_I=\frac{2E_b^2}{eC}.$$

A 10% change in binding energy then changes the field by about 20%. A rough GaN breakdown field is 3 MV/cm, and $F_I$ is about 3% of it. Within the model, a region biased anywhere near breakdown is far beyond the field at which the exciton level is narrow. This holds for bulk material; in a quantum well, the barriers can hold the pair together against a field across the well. The model also assumes an isolated pair at low temperature, a condition that a working device need not meet. Its static dielectric constant further assumes that the lattice follows the internal motion. The polar optical phonon energy in GaN, roughly 90 meV, is only about three times $E_b$, so this is a rough approximation. A Haken-type polaron potential, which tends to overestimate the effect, raises the binding from 29 to about 38 meV for the same $\mu$ and $\varepsilon$ and a high-frequency dielectric constant of 5.35.

**Temperature.** At 300 K, $k_BT=25.9$ meV, close to the binding energy. Consider a dilute gas of electrons, holes and 1s excitons in equilibrium. Each density has the form $g(mk_BT/2\pi\hbar^2)^{3/2}$ times a Boltzmann factor, where $g$ counts spin states. The chemical potential of an exciton is the sum of those of its electron and hole. The spin factors $2\times2$ and 4 cancel, and the masses combine to $m_em_h/(m_e+m_h)=\mu$:

$$\frac{n_en_h}{n_x}=\left(\frac{\mu k_BT}{2\pi\hbar^2}\right)^{3/2}e^{-E_b/k_BT}=2.8\times10^{17}\ \text{cm}^{-3}.$$

For $n_e=n_h$, free pairs outnumber 1s excitons when the free density is below this value. Many pairs are then separated without any field. This concerns populations; an absorption line can exist even where few excitons are present in equilibrium. Phonon broadening of that line at 300 K is not included here.

**Free carriers.** Let mobile nondegenerate carriers of density $n$ respond to a weak potential $\phi$. Their density changes by $ne\phi/(k_BT)$ in magnitude, and Poisson's equation gives $\nabla^2\phi=\phi/\lambda^2$ away from the source, with

$$\lambda=\sqrt{\frac{\varepsilon\varepsilon_0k_BT}{e^2n}} .$$

At $10^{17}$ cm$^{-3}$ and 300 K, $\lambda=11.3$ nm. Replacing $-C/r$ by $-Ce^{-r/\lambda}/r$ lowers the computed binding from 29 to 16.9 meV. With the radius held at 2.8 nm, the work estimate falls to $0.104\times16.9/29\simeq0.06$ MV/cm. This assumes that the carriers follow the internal motion fully. For electrons of mass $m=0.2$ electron masses at this density, the plasma energy $\hbar\sqrt{e^2n/(\varepsilon\varepsilon_0m)}$ is only about 9 meV, well below $E_b$. They therefore follow only in part, and the static values overstate the reduction. In a depleted region their density is low and this correction is correspondingly weaker. The mass-action value above also used the unscreened binding, so it should be read as a scale near such densities.

**Anisotropy.** Suppose the reduced mass along the crystal's $c$ axis is 25% larger than in the plane, so that the kinetic term along $c$ is multiplied by 0.8. Keep the in-plane mass and $\varepsilon$ fixed. One third of the mean kinetic energy, itself equal to $E_b$, belongs to each direction. The first-order gain in binding is therefore $0.2E_b/3=0.067E_b$. A trial exponential with separate radii in the plane and along $c$ gives a binding of $1.076E_b$. Dividing this energy by each radius gives 0.117 MV/cm for an in-plane field and 0.126 MV/cm for a field along $c$. Most of the rise comes from the heavier average mass: an isotropic pair with the averaged inverse mass gives 0.119 MV/cm. The two work estimates differ by about 8%. Dielectric anisotropy and mixing among the valence bands are left out.

**Other tunnelling.** The field could also create new pairs across the band gap. As a leading estimate, use the triangular barrier derived above with $W=E_g/E_b$ and a rough gap $E_g=3.4$ eV. At $f=1$ the exponent is

$$\frac43\left(\frac{3.4}{0.029}\right)^{3/2}\simeq1.7\times10^3 .$$

Pair creation across the gap is negligible at $F_I$ in this estimate, although the exciton itself breaks up within tens of femtoseconds. The contrast comes from the barrier height, which enters the exponent to the power $3/2$.

The answer to (b) is therefore useful as an order of magnitude: about 0.1 MV/cm for the field that broadens the exciton level by its own binding energy in bulk, undoped material at low temperature. For the onset of ionization by tunnelling, the relevant field is lower and follows from the time available, as the table shows. In a warm or doped device, phonons and free carriers can separate pairs at still lower fields. Carriers heated by the field can also ionize excitons by impact, even at low temperature. In nitride heterostructures, $F$ must include the built-in polarization field. Neither effect is part of this model.

## Numbers as computed

```
Binding energy E_b: 29 meV
Exciton Bohr radius a: 2.8 nm
Implied dielectric constant: 8.867
Implied reduced mass: 0.1676 electron masses
Finite-difference binding: 29 meV
Finite-difference mean radius: 4.2 nm
Work estimate F_I: 0.1036 MV/cm
Estimate with mean radius: 0.06905 MV/cm
Coulomb field at r = a: 0.2071 MV/cm
Saddle field / F_I: 0.125
Saddle field: 0.01295 MV/cm
Width at saddle field: 0.0431 meV
Lifetime at saddle field: 15.3 ps
Resonance energy at F_I: -36.14 meV
Width at F_I / E_b: 1.119
Width at F_I: 32.45 meV
Lifetime at F_I: 20.3 fs
Field for 1 ns lifetime / F_I: 0.08609
Field for 1 ns lifetime: 0.00892 MV/cm
Field for 1 ps lifetime / F_I: 0.1895
Field for 1 ps lifetime: 0.0196 MV/cm
Field where width = E_b, / F_I: 0.9207
Field where width = E_b: 0.0954 MV/cm
Stark coefficient at f = 0.02: -1.128
Slope of ln(f Gamma) against 1/f: -1.302
Largest spherical-basis difference / E_b: 1.4e-07
Line-shape test field / F_I: 0.12
  width from line shape / resonance width: 1
  position difference / width: -0.00042
  parabola-fit offset / width (asymmetry): 0.0086
Line-shape test field / F_I: 0.16
  width from line shape / resonance width: 1
  position difference / width: 0.00029
  parabola-fit offset / width (asymmetry): 0.057
Temperature: 300 K
Thermal energy: 25.85 meV
Electron mass input: 0.2 electron masses
Implied hole mass: 1.03 electron masses
Mass-action density: 2.8e+17 cm^-3
Free-carrier density for screening: 1e+17 cm^-3
Debye length: 11.3 nm
Statically screened binding: 16.9 meV
Reduced-mass ratio, plane / c axis: 0.8
Anisotropic binding / E_b: 1.076
Anisotropic estimate, field in plane: 0.117 MV/cm
Anisotropic estimate, field along c: 0.126 MV/cm
Band gap input: 3.4 eV
Interband tunnelling exponent at F_I: 1693
Breakdown field input: 3 MV/cm
F_I / breakdown field: 0.0345
```
